\section{Definitions and conventions}

An atom in its ground state $|i\rangle$, with energy $E_i$, so that no level lies below it and the beam cannot stimulate emission, is exposed to a weak, linearly polarised, monochromatic beam. The beam has angular frequency $\omega$, wave vector $\mathbf k$ with $k=\omega/c$, real unit polarisation vector $\boldsymbol\epsilon$ and time-averaged intensity $I$ (energy per area and time). The atom makes transitions at the rate $W$ and takes up energy $\hbar\omega$ in each. Its absorption cross section is the absorbed power divided by the intensity:
\begin{equation}
\sigma(\omega)=\frac{\hbar\omega\,W}{I}.
\label{def}
\end{equation}
Since $I/\hbar\omega$ is the number of photons per area and time, $\sigma$ is the area which, multiplied by this flux, gives the rate of absorption.

Gaussian units are used. The electron has mass $m$ and charge $-e$ with $e>0$, and $\alpha=e^2/(\hbar c)$ is the fine-structure constant. The nucleus is fixed at the origin. The electrons have positions $\mathbf r_j$ and momenta $\mathbf p_j$, with sums
\begin{equation}
\mathbf R=\sum_j\mathbf r_j,\qquad \mathbf P=\sum_j\mathbf p_j .
\end{equation}
Without the beam the Hamiltonian is
\begin{equation}
H=\sum_j\frac{p_j^2}{2m}+U(\mathbf r_1,\mathbf r_2,\ldots),
\label{H}
\end{equation}
where $U$ depends on positions alone. The motion is nonrelativistic, and the coupling of the electron spin to the magnetic field of the beam is left out.

The result to be derived is
\begin{equation}
\sigma(\omega)=4\pi^2\alpha\,\hbar\omega\sum_f
\left|\langle f|\boldsymbol\epsilon\cdot\mathbf R|i\rangle\right|^2
\delta(E_f-E_i-\hbar\omega).
\label{main}
\end{equation}
The sum over final states includes an integral over the continuum. The delta function has the unit 1/energy, so the sum has the unit area/energy, and the factor $\hbar\omega$ leaves an area.

\section{The field and its intensity}

Take the vector potential
\begin{equation}
\mathbf A(\mathbf r,t)=A_0\boldsymbol\epsilon\cos(\mathbf k\cdot\mathbf r-\omega t),
\qquad \boldsymbol\epsilon\cdot\mathbf k=0,
\end{equation}
with no scalar potential for the beam. The wave is transverse, so $\nabla\cdot\mathbf A=0$. The fields are
\begin{align}
\mathbf E&=-\frac1c\frac{\partial\mathbf A}{\partial t}
=-\frac{\omega A_0}{c}\,\boldsymbol\epsilon\sin(\mathbf k\cdot\mathbf r-\omega t),\\
\mathbf B&=\nabla\times\mathbf A
=-A_0\,\mathbf k\times\boldsymbol\epsilon\,\sin(\mathbf k\cdot\mathbf r-\omega t).
\end{align}
Both have the amplitude $E_0=\omega A_0/c$, because $k=\omega/c$. The energy flux $(c/4\pi)\mathbf E\times\mathbf B$ points along $\mathbf k$, and the time average of $\sin^2$ is $1/2$. Therefore
\begin{equation}
I=\frac{cE_0^2}{8\pi}=\frac{\omega^2A_0^2}{8\pi c}.
\label{intensity}
\end{equation}

\section{The coupling}

For charge $-e$ the field enters through $\mathbf p\to\mathbf p+e\mathbf A/c$. For one electron,
\begin{equation}
\frac{(\mathbf p+e\mathbf A/c)^2}{2m}
=\frac{p^2}{2m}+\frac{e}{2mc}(\mathbf p\cdot\mathbf A+\mathbf A\cdot\mathbf p)
+\frac{e^2A^2}{2mc^2}.
\end{equation}
Acting on any function, $\mathbf p\cdot\mathbf A=\mathbf A\cdot\mathbf p-i\hbar(\nabla\cdot\mathbf A)=\mathbf A\cdot\mathbf p$. The two middle terms are thus equal. The last term is of second order in $A_0$ and is dropped in a first-order calculation. Writing the cosine as half the sum of two exponentials gives
\begin{equation}
V(t)=Fe^{-i\omega t}+F^\dagger e^{i\omega t},\qquad
F=\frac{eA_0}{2mc}\sum_j e^{i\mathbf k\cdot\mathbf r_j}\,\boldsymbol\epsilon\cdot\mathbf p_j .
\label{F}
\end{equation}

\section{The golden rule}

Expand the state as $\sum_n c_n(t)e^{-iE_nt/\hbar}|n\rangle$, with $c_i=1$ and all other coefficients zero at $t=0$. Put $\omega_{fi}=(E_f-E_i)/\hbar$. To first order in $V$,
\begin{equation}
c_f(t)=\frac1{i\hbar}\int_0^t\langle f|V(t')|i\rangle e^{i\omega_{fi}t'}dt'.
\end{equation}
The term with $F$ contains $e^{i(\omega_{fi}-\omega)t'}$ and is resonant at $\omega_{fi}=\omega$. The term with $F^\dagger$ contains $e^{i(\omega_{fi}+\omega)t'}$. For $E_f>E_i$ its integral stays bounded, and so does its cross product with the resonant term after integration over a smooth continuum. Neither contributes to a probability that grows in proportion to $t$.

With $\Delta=\omega_{fi}-\omega$ the resonant integral is
\begin{equation}
\int_0^te^{i\Delta t'}dt'=\frac{e^{i\Delta t}-1}{i\Delta}
=e^{i\Delta t/2}\,\frac{\sin(\Delta t/2)}{\Delta/2},
\end{equation}
so that
\begin{equation}
|c_f|^2\simeq\frac{|\langle f|F|i\rangle|^2}{\hbar^2}\,
\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}.
\end{equation}
As a function of $\Delta$ the last factor is a peak of width about $2\pi/t$. Its area follows from $y=\Delta t/2$:
\begin{equation}
\int_{-\infty}^{\infty}\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}\,d\Delta
=2t\int_{-\infty}^{\infty}\frac{\sin^2y}{y^2}\,dy=2\pi t .
\end{equation}
Once the peak is narrow compared with the scale on which the matrix elements and the density of final states vary, it acts as $2\pi t\,\delta(\Delta)$. Because $\delta(\Delta)=\hbar\,\delta(\hbar\Delta)$, summing $|c_f|^2$ over $f$ and dividing by $t$ gives
\begin{equation}
W=\frac{2\pi}{\hbar}\sum_f|\langle f|F|i\rangle|^2\,\delta(E_f-E_i-\hbar\omega).
\label{golden}
\end{equation}
Two conditions on the time have been used. It must be long enough for the peak to be narrow, and short enough that $Wt\ll1$, so that the initial state is hardly depleted. A weak beam leaves room for both.

A single sharp discrete level does not meet the first condition. If such a level has a finite lifetime, the delta function is replaced by a line shape of unit area, and the formula then describes the absorption line in a weak beam.

\section{Dividing by the intensity}

Insert $F$ from (\ref{F}) into (\ref{golden}), and then $W$ and (\ref{intensity}) into (\ref{def}):
\begin{align}
\sigma&=\hbar\omega\;\frac{8\pi c}{\omega^2A_0^2}\;\frac{2\pi}{\hbar}\;
\frac{e^2A_0^2}{4m^2c^2}\,S
=\frac{4\pi^2e^2}{m^2c\,\omega}\,S,
\label{full}\\
S&=\sum_f\Big|\langle f|\sum_je^{i\mathbf k\cdot\mathbf r_j}
\boldsymbol\epsilon\cdot\mathbf p_j|i\rangle\Big|^2\delta(E_f-E_i-\hbar\omega).
\end{align}
The numerical factor is $8\pi\cdot2\pi/4=4\pi^2$. The amplitude $A_0$ has cancelled: in a weak beam the rate is proportional to the intensity, and $\sigma$ is a property of the atom.

\section{The dipole approximation}

A core orbital confines the matrix element to a small region around the nucleus. If $\mathbf k\cdot\mathbf r$ is small there, the expansion
\begin{equation}
e^{i\mathbf k\cdot\mathbf r}=1+i\mathbf k\cdot\mathbf r+\cdots
\end{equation}
may be cut after its first term. The extent that matters is that of the initial orbital, even though the outgoing electron wave extends to infinity.

For an initial state of definite parity and a $U$ that conserves parity, the error in $\sigma$ begins at second order in $k$. The first term leads to final states of opposite parity and the second to final states of the same parity. These are different final states, so the two amplitudes are squared separately and no cross term linear in $k$ survives in the sum. If the first term gives zero by symmetry, the dipole formula gives no absorption, and the next term must be kept.

With the exponential replaced by 1, the operator in $S$ becomes $\boldsymbol\epsilon\cdot\mathbf P$.

\section{From momentum to position}

For one Cartesian component, $[x,p_x]=i\hbar$ gives
\begin{equation}
[x,p_x^2]=[x,p_x]p_x+p_x[x,p_x]=2i\hbar p_x .
\end{equation}
The potential $U$ commutes with positions, so (\ref{H}) yields
\begin{equation}
[\mathbf R,H]=\frac{i\hbar}{m}\,\mathbf P .
\end{equation}
Take this between eigenstates of $H$. On the left, $H$ gives $E_i$ when it acts to the right and $E_f$ when it acts to the left:
\begin{equation}
(E_i-E_f)\langle f|\mathbf R|i\rangle=\frac{i\hbar}{m}\langle f|\mathbf P|i\rangle .
\end{equation}
Since $E_i-E_f=-\hbar\omega_{fi}$ and $-1/i=i$,
\begin{equation}
\langle f|\mathbf P|i\rangle=im\omega_{fi}\langle f|\mathbf R|i\rangle .
\end{equation}
The delta function sets $\omega_{fi}=\omega$. The squared momentum element is therefore $m^2\omega^2$ times the squared position element, and (\ref{full}) becomes
\begin{equation}
\sigma=\frac{4\pi^2e^2\omega}{c}\sum_f
|\langle f|\boldsymbol\epsilon\cdot\mathbf R|i\rangle|^2\delta(E_f-E_i-\hbar\omega).
\end{equation}
With $e^2\omega/c=\alpha\hbar\omega$ this is (\ref{main}).

The factor $\omega$ stands in the numerator with position elements and in the denominator with momentum elements. The two forms agree if both states are eigenstates of the same $H$ and the potential commutes with $\mathbf R$. A nonlocal potential adds its own commutator with $\mathbf R$, and the simple replacement of $\mathbf P$ then fails.

For randomly oriented atoms, $\sigma$ is averaged over directions. The average of $\epsilon_a\epsilon_b$ is $\delta_{ab}/3$: it is the same for all axes, has no preferred off-diagonal sign, and has trace 1. Hence $|\langle f|\boldsymbol\epsilon\cdot\mathbf R|i\rangle|^2$ may be replaced by $\tfrac13|\langle f|\mathbf R|i\rangle|^2$.

\section{The attenuation coefficient}

Let a medium contain $n$ identical absorbers per volume, placed at random and acting independently. A slice of area $S_0$ and thickness $dz$ contains $nS_0\,dz$ of them. Each removes the power $\sigma I$, so the beam power $S_0I$ changes by
\begin{equation}
S_0\,dI=-(nS_0\,dz)\,\sigma I .
\end{equation}
Dividing by $S_0I$ and integrating from the front face gives
\begin{equation}
I(z)=I(0)e^{-\mu z},\qquad \mu=n\sigma .
\label{beer}
\end{equation}
The length $1/\mu$ is the depth at which the intensity has fallen to $1/e$. For a foil of thickness $L\ll1/\mu$ the absorbed fraction is close to $\mu L$. In a thicker foil the rear layers receive less light, and the exponential is needed.

If each absorber has mass $M$, the mass density is $\rho=nM$, and $\mu/\rho=\sigma/M$ does not depend on how densely the atoms are packed. With several independent species, $\mu=\sum_an_a\sigma_a$. A measured attenuation also contains scattering out of the beam, which adds its own term. The sum in (\ref{main}) covers all shells of the atom; if $\sigma$ is computed for one shell only, as in the example below, the other shells add their own terms. Equation (\ref{beer}) fails when the beam depletes the ground state, or when the sample has holes or grains whose thickness is not small compared with $1/\mu$.

The same relation follows from wave optics. Let the field $E_0\cos\omega t$ induce in each atom the dipole moment $d=\mathrm{Re}(aE_0e^{-i\omega t})$ along $\boldsymbol\epsilon$, with complex polarisability $a=a'+ia''$. Then
\begin{align}
d&=E_0(a'\cos\omega t+a''\sin\omega t),\\
\overline{E\,\dot d}&=\omega E_0^2\,\overline{(-a'\sin\omega t\cos\omega t+a''\cos^2\omega t)}
=\tfrac12\omega E_0^2a'' .
\end{align}
This mean absorbed power must equal $\sigma I=\sigma cE_0^2/8\pi$, so $a''=c\sigma/(4\pi\omega)$. In a dilute medium, where the field on an atom is the average field, the refractive index is
\begin{equation}
N=\sqrt{1+4\pi na}\simeq1+2\pi na .
\end{equation}
The wave varies as $e^{i\omega Nz/c}$ and its intensity as $e^{-2\omega(\mathrm{Im}N)z/c}$. Hence
\begin{equation}
\mu=\frac{2\omega}{c}\,\mathrm{Im}\,N=\frac{4\pi n\omega}{c}\,a''=n\sigma .
\end{equation}

\section{Worked example: a model K shell}

\subsection*{Model and final states}

Two independent $1s$ electrons move in the bare Coulomb field of a nucleus with charge number $Z=20$. Screening, relaxation of the ion, relativity and all other shells are left out. The binding energy is $Z^2/2$ hartree, or 5442 eV. A photon of 8000 eV releases an electron with 2558 eV.

Take $\boldsymbol\epsilon$ along $z$. The initial orbital is $(u_{1s}/r)Y_{00}$ and the final one is $(u_E/r)Y_{1m}$. Because $Y_{10}=\sqrt3\cos\theta\,Y_{00}$,
\begin{equation}
\langle Y_{1m}|\cos\theta|Y_{00}\rangle=\frac{\delta_{m0}}{\sqrt3},
\end{equation}
and other final angular momenta give zero. The matrix element is
\begin{equation}
M_E=\frac{J}{\sqrt3},\qquad J=\int_0^\infty u_E(r)\,r\,u_{1s}(r)\,dr .
\end{equation}

The sum over final states is an integral over $E$ if the continuum functions obey $\int u_Eu_{E'}dr=\delta(E-E')$. Far from the nucleus $u_E$ is $C$ times a sine of wave number $\kappa$, apart from a slowly varying phase. The sines give $C^2(\pi/2)\delta(\kappa-\kappa')$, and $\delta(\kappa-\kappa')=(dE/d\kappa)\,\delta(E-E')$ with $dE/d\kappa=\hbar^2\kappa/m$. Hence $C^2=2m/(\pi\hbar^2\kappa)$. The delta function in (\ref{main}) then selects $|M_E|^2$ at $E=E_i+\hbar\omega$.

\subsection*{Cross section}

Measure length in $a_0/Z=2.646\times10^{-10}$ cm, where $a_0$ is the Bohr radius, and energy in $Z^2$ hartree $=400\times27.2114$ eV $=10885$ eV. Then $Z$ drops out of the radial equation, and with $x=Zr/a_0$
\begin{equation}
u_{1s}=2xe^{-x},\qquad
-\tfrac12u_E''+\Big(\frac1{x^2}-\frac1x\Big)u_E=Eu_E .
\end{equation}
The regular solution is a Coulomb function. Gauss--Legendre quadrature of the radial integral gives $J=1.058$ in these units, so $|M_E|^2=J^2/3=0.3731$. Restoring units,
\begin{equation}
|M_E|^2=0.3731\times\frac{(2.646\times10^{-10}\ \mathrm{cm})^2}{10885\ \mathrm{eV}}
=2.400\times10^{-24}\ \mathrm{cm^2/eV}.
\end{equation}
With $4\pi^2\alpha=0.2881$, one electron has
\begin{equation}
\sigma_1=0.2881\times8000\ \mathrm{eV}\times2.400\times10^{-24}\ \mathrm{cm^2/eV}
=5.53\times10^{-21}\ \mathrm{cm^2}.
\end{equation}
The two electrons have opposite spin, and exciting one or the other leads to different final states. Their contributions add without interference, so $\sigma=1.11\times10^{-20}$ cm$^2$ per atom, or about 11 kilobarn.

\subsection*{Attenuation}

For $n=5\times10^{22}$ cm$^{-3}$,
\begin{equation}
\mu=n\sigma=553\ \mathrm{cm^{-1}},\qquad 1/\mu=18.1\ \mathrm{\mu m}.
\end{equation}
A foil of 10 $\mu$m has $\mu L=0.553$ and transmits $e^{-0.553}=0.575$ of the beam. The thin-foil estimate $1-\mu L=0.447$ is clearly too low here.

The same calculation at two other photon energies shows the fall above the edge:
\begin{center}
\begin{tabular}{ccc}
$\hbar\omega$ (eV) & $\sigma$ (cm$^2$) & $\mu$ (cm$^{-1}$)\\
6000 & $2.43\times10^{-20}$ & 1213\\
8000 & $1.11\times10^{-20}$ & 553\\
12000 & $3.52\times10^{-21}$ & 176
\end{tabular}
\end{center}
From 6000 to 12000 eV the cross section falls by a factor of 6.9 although the prefactor $\hbar\omega$ doubles. The squared matrix element per energy must therefore fall by a factor of about 14. In this model the decline of the matrix element outweighs the growing prefactor.

\subsection*{Size of the dipole error}

At 8000 eV, $ka_0/Z=0.107$. To measure the neglected part, $e^{i\mathbf k\cdot\mathbf r}$ was kept in the momentum matrix element, and the angular and radial integrals were done by quadrature for final angular momenta $l=1$, 2 and 3. Relative to the dipole cross section, the $l=1$ part becomes 0.998, the $l=2$ part is 0.012 and the $l=3$ part is below $10^{-4}$. The total is 1.010, so the dipole formula is low by about 1\% within this model. When $k$ is halved with the electron states held fixed, the $l=2$ part falls by a factor of 3.97, close to the factor of 4 expected of a leading term in $k^2$.

Relativistic corrections to the $1s$ motion are of relative order $(Z\alpha)^2\approx0.02$, which is no smaller. Keeping the exponential alone would therefore not make the model reliable to better than a few per cent.
